**Scalar-relativistic p and d levels compared with weighted Dirac averages**

For a point nucleus of charge $Z$ without screening and $l\ge1$, the program tests the ordering $\bar E<E_{CG}<E_{WB}$. Here $\bar E$ is the $(2j+1)$-weighted Dirac average, CG is the Cowan–Griffin equation with a Darwin term for $l=0$ alone, and WB is the Wood–Boring equation without spin–orbit coupling. It asserts that sinc-grid solutions agree with the closed Coulomb formulas for the Dirac and CG levels, and that direct integration of the untransformed radial equations reproduces selected WB, CG and Dirac levels. It also asserts the ordering of $\bar E$ and CG over a range of $n$, $l$ and $Z\alpha$, and the leading formulas for both gaps at $Z=6$. For Er$^{67+}$ the 2p errors are 31.9 eV (CG) and 57.4 eV (WB), and the 3d errors are 0.57 and 0.97 eV. In a model screened ion the WB 3d level falls below CG and lies closer to the Dirac average. First-order perturbation theory, also asserted, traces this to the negative Laplacian of the screened potential.

## Check in Python

```python
"""
Scalar-relativistic p and d levels against (2j+1)-weighted Dirac averages.

Result under test, for a point nucleus without screening and l >= 1:
    Dirac average < Cowan-Griffin (CG) < Wood-Boring (WB),
while screening charge can put WB below CG and nearer to the average.

Hartree atomic units; E excludes the rest energy; c = 1/alpha.
M = 1 + (E - V)/(2 c^2); P = r * (radial large component).
CG (l >= 1): P'' - l(l+1)P/r^2 + 2M(E-V)P = 0
WB         : the same with -(M'/M)(P' - P/r) added on the left
Dirac      : coupled radial equations with quantum number kappa
Grid solver: P = sqrt(M)*phi (CG: P = phi), phi = sqrt(r)*chi, x = ln r,
giving -chi'' + F(x,E) chi = 0, discretized with sinc functions.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

c = 1.0 / constants.fine_structure
hartree_eV = constants.value("Hartree energy in eV")


class Ion:
    """V = -(q + N exp(-mu r))/r, nuclear charge Z = q + N."""

    def __init__(self, q, N=0.0, mu=0.0, r_max=None):
        self.q, self.N, self.mu, self.Z = q, N, mu, q + N
        self.r_max = r_max

    def potential(self, r):
        """V, dV/dr and the Laplacian of V for r > 0."""
        cloud = self.N * np.exp(-self.mu * r)
        V = -(self.q + cloud) / r
        dV = (self.q + cloud) / r**2 + self.mu * cloud / r
        return V, dV, -self.mu**2 * cloud / r


def transformed_matrix(ion, n, l, E, kappa, step=0.1):
    """Symmetric matrix of -d2/dx2 + F; kappa=None is CG, -1 is WB."""
    r_max = ion.r_max or 45.0 * n / ion.Z
    x = np.arange(np.log(1e-8 / ion.Z), np.log(r_max), step)
    r = np.exp(x)
    V, dV, lap = ion.potential(r)
    M = 1 + (E - V) / (2 * c**2)
    F = (l + 0.5)**2 - 2 * r**2 * M * (E - V)
    if kappa is not None:
        w = dV / (2 * c**2 * M)
        U = lap / (8 * c**2 * M) - (1 + kappa) * w / (2 * r) + 0.375 * w**2
        F = F + 2 * r**2 * U
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    T = 2.0 * (-1.0)**np.abs(d) / np.where(d == 0, 1, d)**2
    T[i, i] = np.pi**2 / 3
    A = T / step**2
    A[i, i] += F
    return A, r


def level(ion, n, l, kappa):
    """Energy at which matrix eigenvalue number n-l-1 vanishes."""
    k = n - l - 1

    def mu_k(E):
        A, _ = transformed_matrix(ion, n, l, E, kappa)
        return eigh(A, eigvals_only=True, subset_by_index=[k, k])[0]

    E0 = -ion.Z**2 / (2 * n**2)
    upper = -0.5 if ion.N else 0.9 * E0
    return brentq(mu_k, 1.3 * E0, upper, xtol=1e-13, rtol=1e-14)


def shooting_level(ion, n, l, method, kappa, guess):
    """Root from direct integration of the untransformed equations."""
    a = ion.Z / c

    def rhs(x, y, E):
        r = np.exp(x)
        V, dV, _ = ion.potential(r)
        M = 1 + (E - V) / (2 * c**2)
        if method == "Dirac":
            return [-kappa * y[0] + 2 * M * c * r * y[1],
                    kappa * y[1] - r * (E - V) / c * y[0]]
        slope = y[1] + (l * (l + 1) - 2 * M * (E - V) * r**2) * y[0]
        if method == "WB":
            slope += -r * dV / (2 * c**2 * M) * (y[1] - y[0])
        return [y[1], slope]

    def mismatch(E):
        lam = np.sqrt(-2 * E * (1 + E / (2 * c**2)))
        r_in, r_out, r_match = 1e-6 / ion.Z, 30 / lam, n**2 / ion.Z
        if method == "Dirac":
            start = (np.sqrt(kappa**2 - a**2) + kappa) / a
            M_out = 1 + (E - ion.potential(r_out)[0]) / (2 * c**2)
            end = (-lam + kappa / r_out) / (2 * M_out * c)
        else:
            start = (np.sqrt(1 + l * (l + 1) - a**2) if method == "WB"
                     else 0.5 + np.sqrt((l + 0.5)**2 - a**2))
            end = -lam * r_out
        ends = []
        for r0, ratio in ((r_in, start), (r_out, end)):
            s = solve_ivp(rhs, (np.log(r0), np.log(r_match)), [1.0, ratio],
                          method="DOP853", rtol=1e-11, atol=1e-12, args=(E,))
            assert s.success
            ends.append(s.y[:, -1] / np.linalg.norm(s.y[:, -1]))
        return ends[0][0] * ends[1][1] - ends[0][1] * ends[1][0]

    return brentq(mismatch, guess * 1.001, guess * 0.999, rtol=1e-12)


def sommerfeld(Z, n, k):
    """Closed-form Coulomb level; k = j+1/2 Dirac, k = l+1/2 Klein-Gordon."""
    a = Z / c
    N = n - a**2 / (k + np.sqrt(k**2 - a**2))
    W = N / np.sqrt(N**2 + a**2)
    return -Z**2 / ((N**2 + a**2) * (1 + W))


def weighted(l, lower_j, upper_j):
    return (2 * l * lower_j + (2 * l + 2) * upper_j) / (4 * l + 2)


def all_levels(ion, n, l):
    lower_j, upper_j = level(ion, n, l, l), level(ion, n, l, -l - 1)
    return dict(lo=lower_j, hi=upper_j, avg=weighted(l, lower_j, upper_j),
                CG=level(ion, n, l, None), WB=level(ion, n, l, -1))


bare = Ion(68.0)
screened = Ion(8.0, 60.0, 5.0, r_max=15.0)
bare_states = [(2, 1), (3, 1), (4, 1), (3, 2), (4, 2)]
screened_states = [(2, 1), (3, 1), (3, 2), (4, 2)]
B = {s: all_levels(bare, *s) for s in bare_states}
S = {s: all_levels(screened, *s) for s in screened_states}

# Grid solutions against closed forms, and the ordering in a bare field.
worst_closed = 0.0
for (n, l), e in B.items():
    for key, k in (("lo", l), ("hi", l + 1), ("CG", l + 0.5)):
        exact = sommerfeld(bare.Z, n, k)
        worst_closed = max(worst_closed, abs(e[key] / exact - 1))
    assert e["avg"] < e["CG"] < e["WB"]
assert worst_closed < 1e-9

# Direct integration of the original equations.
worst_shoot = 0.0
for ion, table, n, l, method, kappa, key in (
        (bare, B, 2, 1, "WB", None, "WB"),
        (bare, B, 4, 2, "WB", None, "WB"),
        (screened, S, 3, 2, "WB", None, "WB"),
        (screened, S, 3, 2, "CG", None, "CG"),
        (screened, S, 2, 1, "Dirac", 1, "lo"),
        (screened, S, 3, 2, "Dirac", 2, "lo"),
        (screened, S, 3, 2, "Dirac", -3, "hi")):
    E_grid = table[(n, l)][key]
    E_shoot = shooting_level(ion, n, l, method, kappa, E_grid)
    worst_shoot = max(worst_shoot, abs(E_shoot / E_grid - 1))
assert worst_shoot < 1e-8

# Jensen ordering of the closed forms over many levels and charges.
for a in (0.1, 0.3, 0.5, 0.7, 0.9):
    for n in range(2, 8):
        for l in range(1, n):
            f = [sommerfeld(a * c, n, k) for k in (l, l + 0.5, l + 1)]
            assert weighted(l, f[0], f[2]) < f[1]

# Leading gaps at small Z; the neglected terms are of relative order
# a^2 ln(1/a^2), about one per cent here, hence the 3 per cent tolerance.
light = Ion(6.0)
ratios = {}
for n, l in ((2, 1), (3, 2)):
    e, Z, a = all_levels(light, n, l), light.Z, light.Z / c
    u_mean = 1 / (l + 0.5)
    var2 = weighted(l, l**-2.0, (l + 1)**-2.0) - u_mean**2
    var3 = weighted(l, l**-3.0, (l + 1)**-3.0) - u_mean**3
    gap_CG = Z**2 * a**4 / 2 * (var3 / (4 * n**3) + 3 * var2 / (4 * n**4))
    r_minus4 = Z**4 * (3 * n**2 - l * (l + 1)) / (
        2 * n**5 * (l - 0.5) * l * (l + 0.5) * (l + 1) * (l + 1.5))
    gap_WB = 3 * Z**2 / (32 * c**4) * r_minus4
    ratios[(n, l)] = ((e["CG"] - e["avg"]) / gap_CG,
                      (e["WB"] - e["CG"]) / gap_WB)
    assert all(abs(q - 1) < 0.03 for q in ratios[(n, l)])

# Screened 3d: first-order shift from the two parts of the WB potential.
n, l = 3, 2
E = S[(n, l)]["CG"]
A, r = transformed_matrix(screened, n, l, E, None)
v = eigh(A, subset_by_index=[0, 0])[1][:, 0]
V, dV, lap = screened.potential(r)
M = 1 + (E - V) / (2 * c**2)
density = (r * v)**2
norm = np.sum(density * (1 + (E - V) / c**2))
part_lap = np.sum(density * lap / (8 * c**2 * M)) / norm
part_quad = np.sum(density * 0.375 * (dV / (2 * c**2 * M))**2) / norm
shift = S[(n, l)]["WB"] - E
assert abs((part_lap + part_quad) / shift - 1) < 0.05
assert part_lap < 0 < part_quad and shift < 0
d3 = S[(3, 2)]
assert abs(d3["WB"] - d3["avg"]) < abs(d3["CG"] - d3["avg"])
assert S[(2, 1)]["WB"] > S[(2, 1)]["CG"]

print(f"c = {c:.6f} a.u.; Z = {bare.Z:.0f}; Z*alpha = {bare.Z / c:.6f}")
print(f"1 hartree = {hartree_eV:.6f} eV")
for title, ion, table in (("Er67+ (bare nucleus)", bare, B),
                          ("Model screened ion", screened, S)):
    print(f"{title}: energies in hartree")
    if ion.N:
        print(f" V = -[{ion.q:.0f} + {ion.N:.0f} exp(-{ion.mu:.0f} r)]/r")
    for (n, l), e in table.items():
        name = f"{n}{'spd'[l]}"
        print(f" {name} Dirac j={2*l-1}/2: {e['lo']:.5f}"
              f"  j={2*l+1}/2: {e['hi']:.5f}  average: {e['avg']:.5f}")
        print(f" {name} CG: {e['CG']:.5f}  WB: {e['WB']:.5f}"
              f"  CG-avg: {e['CG']-e['avg']:.5f}"
              f"  WB-avg: {e['WB']-e['avg']:.5f}")
print("Er67+ errors against the Dirac average, in eV")
for s in ((2, 1), (3, 2)):
    e = B[s]
    print(f" {s[0]}{'spd'[s[1]]} CG: {(e['CG']-e['avg'])*hartree_eV:.3f}"
          f"  WB: {(e['WB']-e['avg'])*hartree_eV:.3f}"
          f"  j splitting: {(e['hi']-e['lo'])*hartree_eV:.2f}")
print("Er67+ nonrelativistic levels in hartree")
print(" " + "  ".join(f"n={n}: {-bare.Z**2/(2*n**2):.5f}" for n in (2, 3, 4)))
print("Screened 3d, WB-CG shift in hartree")
print(f" Laplacian part: {part_lap:.5f}  quadratic part: {part_quad:.5f}")
print(f" first-order sum: {part_lap+part_quad:.5f}  actual: {shift:.5f}")
print(f"Actual gap / leading formula at Z = {light.Z:.0f} (no unit)")
for (n, l), q in ratios.items():
    print(f" {n}{'spd'[l]} CG-average: {q[0]:.4f}  WB-CG: {q[1]:.4f}")
print(f"Largest relative deviation, closed forms: {worst_closed:.1e}")
print(f"Largest relative deviation, shooting: {worst_shoot:.1e}")
print("no test failed")
```

Printed output:

```
c = 137.035999 a.u.; Z = 68; Z*alpha = 0.496220
1 hartree = 27.211386 eV
Er67+ (bare nucleus): energies in hartree
 2p Dirac j=1/2: -629.32353  j=3/2: -587.18001  average: -601.22785
 2p CG: -600.05404  WB: -599.11992  CG-avg: 1.17381  WB-avg: 2.10793
 3p Dirac j=1/2: -274.88549  j=3/2: -262.34163  average: -266.52292
 3p CG: -266.21729  WB: -265.91187  CG-avg: 0.30563  WB-avg: 0.61105
 4p Dirac j=1/2: -152.63375  j=3/2: -147.37328  average: -149.12677
 4p CG: -149.00827  WB: -148.87598  CG-avg: 0.11851  WB-avg: 0.25079
 3d Dirac j=3/2: -262.34163  j=5/2: -258.67042  average: -260.13891
 3d CG: -260.11810  WB: -260.10331  CG-avg: 0.02081  WB-avg: 0.03559
 4d Dirac j=3/2: -147.37328  j=5/2: -145.81641  average: -146.43916
 4d CG: -146.43129  WB: -146.42426  CG-avg: 0.00787  WB-avg: 0.01490
Model screened ion: energies in hartree
 V = -[8 + 60 exp(-5 r)]/r
 2p Dirac j=1/2: -373.18523  j=3/2: -334.99443  average: -347.72470
 2p CG: -346.48156  WB: -345.76995  CG-avg: 1.24314  WB-avg: 1.95475
 3p Dirac j=1/2: -74.92770  j=3/2: -66.67830  average: -69.42810
 3p CG: -69.16013  WB: -68.99702  CG-avg: 0.26797  WB-avg: 0.43108
 3d Dirac j=3/2: -54.82442  j=5/2: -52.76357  average: -53.58791
 3d CG: -53.54230  WB: -53.56490  CG-avg: 0.04561  WB-avg: 0.02300
 4d Dirac j=3/2: -6.33068  j=5/2: -6.12716  average: -6.20857
 4d CG: -6.20309  WB: -6.20545  CG-avg: 0.00547  WB-avg: 0.00311
Er67+ errors against the Dirac average, in eV
 2p CG: 31.941  WB: 57.360  j splitting: 1146.78
 3d CG: 0.566  WB: 0.969  j splitting: 99.90
Er67+ nonrelativistic levels in hartree
 n=2: -578.00000  n=3: -256.88889  n=4: -144.50000
Screened 3d, WB-CG shift in hartree
 Laplacian part: -0.02993  quadratic part: 0.00733
 first-order sum: -0.02260  actual: -0.02261
Actual gap / leading formula at Z = 6 (no unit)
 2p CG-average: 1.0020  WB-CG: 0.9915
 3d CG-average: 1.0006  WB-CG: 1.0002
Largest relative deviation, closed forms: 5.0e-14
Largest relative deviation, shooting: 4.7e-12
no test failed
```
